# Nitrogen polarization at the NV excited-state anticrossing, and its sensitivity to misalignment: verification in Python

```python
"""
Optical nuclear polarization of an NV centre (nuclear spin 1/2) at the
excited-state level anticrossing.

Results under test:
  aligned field: p_up = 2 w^2 / (4 w^2 + Delta^2 + Gamma^2),
                 P = (p_up - p_down) / (p_up + p_down)
  small tilt:    p_down gains F (epsilon + eta)^2
Symbols: w = 2 pi A/sqrt(2), A excited hyperfine constant, Delta angular
detuning, Gamma excited decay rate, epsilon = gamma_e Bx / A (dark state
up - epsilon down), eta = admixture of down in the ground nuclear state,
F = lifetime average of (1 - cos w t)^2, P = 2 <Iz>.
Energies are in MHz, times in microseconds, fields in tesla.
The reference is the steady state of a 14-state Lindblad equation:
(ground triplet + excited triplet + singlet) x nuclear spin.
"""
from functools import lru_cache
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson

G_FACTOR = 2.0
GAMMA_E = G_FACTOR * const.value("Bohr magneton") / const.h * 1e-6  # MHz/T
GAMMA_N = -4.3          # MHz/T
D_EXC, D_GND = 1420.0, 2870.0
A_EXC, A_GND = -60.0, 3.0
GAMMA_IDEAL = 80.0      # 1/us, excited decay in the ideal-reset model
RADIATIVE = 65.0        # 1/us
ISC_ZERO, ISC_ONE = 10.0, 80.0          # 1/us, from ms=0 and ms=+-1
SINGLET_TO_ZERO, SINGLET_TO_ONE = 4.0, 0.5  # 1/us, latter for each of +-1
WEAK_PUMP = 0.05        # 1/us
MAIN_PUMP = 0.1         # 1/us

# electron basis order: +1, 0, -1; nuclear basis order: up, down
SZ = np.diag([1.0, 0.0, -1.0]).astype(complex)
SX = np.array([[0, 1, 0], [1, 0, 1], [0, 1, 0]], complex) / np.sqrt(2)
SY = np.array([[0, -1j, 0], [1j, 0, -1j], [0, 1j, 0]]) / np.sqrt(2)
IX = np.array([[0, 1], [1, 0]], complex) / 2
IY = np.array([[0, -1j], [1j, 0]]) / 2
IZ = np.diag([0.5, -0.5]).astype(complex)
ONE2, ONE3 = np.eye(2), np.eye(3)


def triplet_hamiltonian(splitting, hyperfine, field, angle):
    bz, bx = field * np.cos(angle), field * np.sin(angle)
    electron = splitting * SZ @ SZ + GAMMA_E * (bz * SZ + bx * SX)
    nuclear = -GAMMA_N * (bz * IZ + bx * IX)
    coupling = hyperfine * (np.kron(SX, IX) + np.kron(SY, IY)
                            + np.kron(SZ, IZ))
    return np.kron(electron, ONE2) + np.kron(ONE3, nuclear) + coupling


def transfer(pairs):
    """Electronic jump sum |final><initial|, nuclear spin untouched."""
    jump = np.zeros((7, 7))
    for final, initial in pairs:
        jump[final, initial] = 1.0
    return np.kron(jump, ONE2)


@lru_cache(maxsize=None)
def dissipator(pump, ideal, isc_zero):
    # levels 0,1,2: ground +1,0,-1; 3,4,5: excited +1,0,-1; 6: singlet
    jumps = [(pump, transfer([(3, 0), (4, 1), (5, 2)]))]
    if ideal:
        jumps += [(GAMMA_IDEAL, transfer([(1, e)])) for e in (3, 4, 5)]
    else:
        jumps += [(RADIATIVE, transfer([(0, 3), (1, 4), (2, 5)])),
                  (ISC_ONE, transfer([(6, 3)])),
                  (isc_zero, transfer([(6, 4)])),
                  (ISC_ONE, transfer([(6, 5)])),
                  (SINGLET_TO_ONE, transfer([(0, 6)])),
                  (SINGLET_TO_ONE, transfer([(2, 6)]))]
    jumps.append((SINGLET_TO_ZERO, transfer([(1, 6)])))
    identity = np.eye(14)
    total = np.zeros((196, 196))
    for rate, jump in jumps:
        loss = jump.T @ jump
        total += rate * (np.kron(jump, jump) - 0.5 * np.kron(loss, identity)
                         - 0.5 * np.kron(identity, loss.T))
    return total


def steady_state(field, deg_gnd=0.0, deg_exc=None, a_exc=A_EXC,
                 pump=MAIN_PUMP, ideal=False, isc_zero=ISC_ZERO):
    """Return nuclear polarization and ms=0 share of the ground triplet."""
    deg_exc = deg_gnd if deg_exc is None else deg_exc
    tg, te = np.radians(deg_gnd), np.radians(deg_exc)
    ham = np.zeros((14, 14), complex)
    ham[:6, :6] = triplet_hamiltonian(D_GND, A_GND, field, tg)
    ham[6:12, 6:12] = triplet_hamiltonian(D_EXC, a_exc, field, te)
    ham[12:, 12:] = -GAMMA_N * field * (np.cos(tg) * IZ + np.sin(tg) * IX)
    identity = np.eye(14)
    liouville = (-2j * np.pi * (np.kron(ham, identity)
                                - np.kron(identity, ham.T))
                 + dissipator(pump, ideal, isc_zero))
    liouville[0, :] = identity.reshape(-1)
    rhs = np.zeros(196, complex)
    rhs[0] = 1.0
    rho = np.linalg.solve(liouville, rhs).reshape(14, 14)
    population = np.real(np.diag(rho))
    assert population.min() > -1e-7
    polarization = population[0::2].sum() - population[1::2].sum()
    return polarization, population[2:4].sum() / population[:6].sum()


def resonance_field(a_exc):
    return (D_EXC - a_exc / 2) / (GAMMA_E + GAMMA_N)


def flip_probabilities(field, a_exc=A_EXC):
    """Derived lifetime-averaged flips down->up and up->down, aligned."""
    w = 2 * np.pi * a_exc / np.sqrt(2)
    zeeman_n = -GAMMA_N * field
    near = D_EXC - GAMMA_E * field - a_exc / 2 + zeeman_n
    far = D_EXC + GAMMA_E * field - a_exc / 2 - zeeman_n
    return [2 * w**2 / (4 * w**2 + (2 * np.pi * d)**2 + GAMMA_IDEAL**2)
            for d in (near, far)]


def ground_nuclear_field(field, angle):
    """Effective ground ms=0 Hamiltonian omega_z Iz + h Ix."""
    bz, bx = field * np.cos(angle), field * np.sin(angle)
    gap2 = D_GND**2 - (GAMMA_E * bz)**2
    omega_z = -GAMMA_N * bz + A_GND**2 * GAMMA_E * bz / gap2
    h = -GAMMA_N * bx - 2 * GAMMA_E * bx * A_GND * D_GND / gap2
    return omega_z, h


def mismatch(field, deg_gnd, deg_exc, a_exc):
    omega_z, h = ground_nuclear_field(field, np.radians(deg_gnd))
    epsilon = GAMMA_E * field * np.sin(np.radians(deg_exc)) / a_exc
    return epsilon, h / (2 * omega_z), omega_z / np.hypot(omega_z, h)


def leak_factor(a_exc):
    w2, g2 = (2 * np.pi * a_exc)**2 / 2, GAMMA_IDEAL**2
    return 1.5 - 2 * g2 / (g2 + w2) + 0.5 * g2 / (g2 + 4 * w2)


def law_polarization(field, deg_gnd=0.0, deg_exc=0.0, a_exc=A_EXC):
    up, down = flip_probabilities(field, a_exc)
    epsilon, eta, cosine = mismatch(field, deg_gnd, deg_exc, a_exc)
    down += leak_factor(a_exc) * (epsilon + eta)**2
    return cosine * (up - down) / (up + down)


def quadrature_flip(field, start, finals):
    """Lifetime average from explicit six-level time evolution."""
    energy, vectors = np.linalg.eigh(
        triplet_hamiltonian(D_EXC, A_EXC, field, 0.0))
    time = np.linspace(0, 25 / GAMMA_IDEAL, 20001)
    phases = np.exp(-2j * np.pi * np.outer(energy, time))
    amplitudes = vectors @ (phases * vectors[start].conj()[:, None])
    probability = (abs(amplitudes[finals])**2).sum(axis=0)
    return simpson(GAMMA_IDEAL * np.exp(-GAMMA_IDEAL * time) * probability,
                   x=time)


b_res = resonance_field(A_EXC)
print(f"electron gyromagnetic ratio: {GAMMA_E:.1f} MHz/T")
print(f"D, A excited: {D_EXC:.0f}, {A_EXC:.0f} MHz; "
      f"ground: {D_GND:.0f}, {A_GND:.0f} MHz")
print(f"nuclear gyromagnetic ratio: {GAMMA_N:.1f} MHz/T")
print(f"bare crossing D/gamma_e: {1e3 * D_EXC / GAMMA_E:.2f} mT")
print(f"flip-flop resonance field: {1e3 * b_res:.2f} mT")
print(f"flip-flop matrix element |A|/sqrt2: {abs(A_EXC)/np.sqrt(2):.2f} MHz")

# flip probabilities against explicit time evolution
for field in (0.040, b_res, 0.060):
    up, down = flip_probabilities(field)
    up_num = quadrature_flip(field, 3, [0, 2, 4])    # start |0,down>
    down_num = quadrature_flip(field, 2, [1, 3, 5])  # start |0,up>
    assert abs(up_num / up - 1) < 1e-3
    assert abs(down_num / down - 1) < 1e-2
    print(f"B={1e3*field:.2f} mT: p_up={up:.4f}, p_down={down:.2e} per cycle")
width = 2 * np.sqrt(2 * A_EXC**2 + (GAMMA_IDEAL / (2 * np.pi))**2)
width_field = width / (GAMMA_E + GAMMA_N)
peak = quadrature_flip(b_res, 3, [0, 2, 4])
for side in (-0.5, 0.5):
    edge = quadrature_flip(b_res + side * width_field, 3, [0, 2, 4])
    assert abs(edge / peak - 0.5) < 2e-3
print(f"full width of p_up at half maximum: {1e3 * width_field:.2f} mT")

# aligned steady state, ideal electron reset
for field in (0.040, b_res, 0.060):
    numerical = steady_state(field, pump=WEAK_PUMP, ideal=True)[0]
    law = law_polarization(field)
    assert abs(numerical - law) < 1e-3
    print(f"ideal reset, aligned, B={1e3*field:.2f} mT: "
          f"P={numerical:.4f}, law {law:.4f}")

# ground nuclear splitting against diagonalization of the ground triplet
angle = np.radians(1.0)
energies, states = np.linalg.eigh(
    triplet_hamiltonian(D_GND, A_GND, b_res, angle))
zero_weight = (abs(states[2:4])**2).sum(axis=0)
pair = np.sort(energies[np.argsort(zero_weight)[-2:]])
omega_z, h = ground_nuclear_field(b_res, angle)
assert abs((pair[1] - pair[0]) / np.hypot(omega_z, h) - 1) < 0.01
print(f"ground nucleus at 1 deg: omega_z={omega_z:.4f}, h={h:.4f} MHz")
print(f"  splitting: exact {pair[1]-pair[0]:.4f}, "
      f"formula {np.hypot(omega_z, h):.4f} MHz")

# small-angle law; each source of mismatch is switched separately
print(f"leak factor F: {leak_factor(A_EXC):.4f}")
eps, eta, _ = mismatch(b_res, 0.1, 0.1, A_EXC)
print(f"at 0.1 deg: epsilon={eps:.4f}, eta={eta:.4f}")
cases = [("both tilted", 0.1, 0.1, A_EXC),
         ("excited only", 0.0, 0.1, A_EXC),
         ("ground only", 0.1, 0.0, A_EXC),
         ("both, A reversed", 0.1, 0.1, -A_EXC),
         ("excited only, A doubled", 0.0, 0.1, 2 * A_EXC)]
print("extra loss of P at 0.1 deg, ideal reset (master equation, law):")
for label, deg_g, deg_e, a_exc in cases:
    field = resonance_field(a_exc)
    options = dict(a_exc=a_exc, pump=WEAK_PUMP, ideal=True)
    loss = (steady_state(field, 0.0, 0.0, **options)[0]
            - steady_state(field, deg_g, deg_e, **options)[0])
    law_loss = (law_polarization(field, a_exc=a_exc)
                - law_polarization(field, deg_g, deg_e, a_exc))
    print(f"  {label}: {loss:.5f}, {law_loss:.5f}")
    assert abs(loss / law_loss - 1) < 0.08

# fast pumping keeps the nucleus near the excited-state dark state
slow = steady_state(b_res, 0.5, pump=WEAK_PUMP, ideal=True)[0]
fast = steady_state(b_res, 0.5, pump=10.0, ideal=True)[0]
eps_half = mismatch(b_res, 0.5, 0.5, A_EXC)[0]
dark = (1 - eps_half**2) / (1 + eps_half**2)
assert fast > slow + 0.05
print(f"ideal reset, 0.5 deg: P={slow:.3f} (pump {WEAK_PUMP}/us), "
      f"{fast:.3f} (10/us)")
print(f"  P of the excited-state dark state: {dark:.3f}; "
      f"small-angle law {law_polarization(b_res, 0.5, 0.5):.3f}")

# full optical cycle with intersystem crossing
print(f"full cycle rates (1/us): radiative {RADIATIVE:.0f}, "
      f"crossing {ISC_ZERO:.0f} (ms=0), {ISC_ONE:.0f} (ms=+-1)")
print(f"  singlet to ms=0 {SINGLET_TO_ZERO:.1f}, to each ms=+-1 "
      f"{SINGLET_TO_ONE:.1f}; pump {MAIN_PUMP:.1f}")
aligned, electron_aligned = steady_state(b_res)
no_leak = steady_state(b_res, isc_zero=0.0)[0]
assert 1 - no_leak < 0.25 * (1 - aligned)
print(f"full cycle, aligned: P={aligned:.4f}; "
      f"without crossing from ms=0: {no_leak:.4f}")
for field in (0.040, 0.045, 0.055, 0.060):
    print(f"full cycle, aligned, B={1e3*field:.0f} mT: "
          f"P={steady_state(field)[0]:.4f}")
for degrees in (0.1, 0.25, 0.5, 1.0, 2.0, 3.0):
    value, electron = steady_state(b_res, degrees)
    print(f"full cycle, {degrees:.2f} deg: P={value:.4f}, "
          f"ground ms=0 share={electron:.4f}")
electron_tilted = steady_state(b_res, 1.0)[1]
assert electron_tilted < electron_aligned
print(f"ground ms=0 share when aligned: {electron_aligned:.4f}")

scan = np.arange(0.0, 5.01, 0.1)
curve = np.array([steady_state(b_res, d)[0] for d in scan])
below = np.flatnonzero(curve < aligned / 2)
assert below.size > 0
low, high = scan[below[0] - 1], scan[below[0]]
for _ in range(12):
    middle = (low + high) / 2
    if steady_state(b_res, middle)[0] > aligned / 2:
        low = middle
    else:
        high = middle
print(f"angle at which P is half its aligned value: {(low+high)/2:.3f} deg")
print(f"angle scale |A|/D: {np.degrees(abs(A_EXC)/D_EXC):.3f} deg")

excited_only = steady_state(b_res, 0.0, 0.5)[0]
ground_only = steady_state(b_res, 0.5, 0.0)[0]
assert excited_only < ground_only < aligned
print(f"full cycle, 0.5 deg in excited state only: P={excited_only:.4f}")
print(f"full cycle, 0.5 deg in ground state only: P={ground_only:.4f}")
b_reversed = resonance_field(-A_EXC)
reversed_sign = steady_state(b_reversed, 0.5, a_exc=-A_EXC)[0]
assert reversed_sign > steady_state(b_res, 0.5)[0]
print(f"full cycle, 0.5 deg, A=+60 MHz at {1e3*b_reversed:.2f} mT: "
      f"P={reversed_sign:.4f}")
for pump in (1.0, 5.0):
    print(f"full cycle, 0.5 deg, pump {pump:.0f}/us: "
          f"P={steady_state(b_res, 0.5, pump=pump)[0]:.4f}")
print("tests ok")
```

Output:

```
electron gyromagnetic ratio: 27992.5 MHz/T
D, A excited: 1420, -60 MHz; ground: 2870, 3 MHz
nuclear gyromagnetic ratio: -4.3 MHz/T
bare crossing D/gamma_e: 50.73 mT
flip-flop resonance field: 51.81 mT
flip-flop matrix element |A|/sqrt2: 42.43 MHz
B=40.00 mT: p_up=0.0309, p_down=5.45e-04 per cycle
B=51.81 mT: p_up=0.4890, p_down=4.28e-04 per cycle
B=60.00 mT: p_up=0.0601, p_down=3.67e-04 per cycle
full width of p_up at half maximum: 6.13 mT
ideal reset, aligned, B=40.00 mT: P=0.9645, law 0.9653
ideal reset, aligned, B=51.81 mT: P=0.9982, law 0.9983
ideal reset, aligned, B=60.00 mT: P=0.9873, law 0.9878
ground nucleus at 1 deg: omega_z=0.2249, h=-0.0672 MHz
  splitting: exact 0.2343, formula 0.2347 MHz
leak factor F: 1.3458
at 0.1 deg: epsilon=-0.0422, eta=-0.0149
extra loss of P at 0.1 deg, ideal reset (master equation, law):
  both tilted: 0.01810, 0.01820
  excited only: 0.00970, 0.00973
  ground only: 0.00167, 0.00167
  both, A reversed: 0.00412, 0.00411
  excited only, A doubled: 0.00269, 0.00270
ideal reset, 0.5 deg: P=0.662 (pump 0.05/us), 0.900 (10/us)
  P of the excited-state dark state: 0.915; small-angle law 0.625
full cycle rates (1/us): radiative 65, crossing 10 (ms=0), 80 (ms=+-1)
  singlet to ms=0 4.0, to each ms=+-1 0.5; pump 0.1
full cycle, aligned: P=0.9651; without crossing from ms=0: 0.9953
full cycle, aligned, B=40 mT: P=0.9317
full cycle, aligned, B=45 mT: P=0.9546
full cycle, aligned, B=55 mT: P=0.9636
full cycle, aligned, B=60 mT: P=0.9550
full cycle, 0.10 deg: P=0.9479, ground ms=0 share=0.9356
full cycle, 0.25 deg: P=0.8645, ground ms=0 share=0.9070
full cycle, 0.50 deg: P=0.6443, ground ms=0 share=0.8351
full cycle, 1.00 deg: P=0.2794, ground ms=0 share=0.7276
full cycle, 2.00 deg: P=0.0041, ground ms=0 share=0.6545
full cycle, 3.00 deg: P=-0.0485, ground ms=0 share=0.6273
ground ms=0 share when aligned: 0.9416
angle at which P is half its aligned value: 0.687 deg
angle scale |A|/D: 2.421 deg
full cycle, 0.5 deg in excited state only: P=0.7510
full cycle, 0.5 deg in ground state only: P=0.9285
full cycle, 0.5 deg, A=+60 MHz at 49.66 mT: P=0.8481
full cycle, 0.5 deg, pump 1/us: P=0.6944
full cycle, 0.5 deg, pump 5/us: P=0.8252
tests ok
```
